# Sublattice registry at Si(001) steps and in {111} V-grooves: a numerical check

```python
"""
Result under test: a one-layer step on Si(001) exchanges the two diamond
sublattices A and B, so a III-V film seeded by the same species on both
terraces has an antiphase boundary. On a favoured {111} wall,
terraces separated by two-layer steps expose one sublattice, though the step
edges can expose the other. The terraces on both walls of a V-groove agree.

Lengths in the model crystal are in a/4, where a is the Si lattice parameter.
label: 0 for A, 1 for B. solid: sites filled by Si; other sites are film.
u=x+y runs across the main groove and v=x-y runs along it.
Group V seeds terraces; film species then alternate along bonds.
This labels registry and is not a model of growth kinetics.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.sparse import csr_matrix
from scipy.spatial import cKDTree

# Explicit diamond crystal, with bonds found from distances.
grid = np.array(np.meshgrid(np.arange(-22, 23), np.arange(-22, 23),
                            np.arange(-14, 21), indexing="ij"))
grid = grid.reshape(3, -1).T
is_a = np.all(grid % 2 == 0, axis=1) & (grid.sum(axis=1) % 4 == 0)
is_b = np.all(grid % 2 == 1, axis=1) & (grid.sum(axis=1) % 4 == 3)
sites = grid[is_a | is_b]
label = is_b[is_a | is_b].astype(int)
pairs = cKDTree(sites).query_pairs(1.8, output_type="ndarray")
x, y, z = sites.T
u, v = x + y, x - y
inside = (abs(x) <= 16) & (abs(y) <= 16) & (abs(z) <= 10)
coordination = np.bincount(pairs.ravel(), minlength=len(sites))
assert np.all(coordination[inside] == 4)
assert np.all(label[pairs[:, 0]] != label[pairs[:, 1]])
site_label = {tuple(p): s for p, s in zip(sites.tolist(), label.tolist())}


def cut_bonds(normal, height):
    """Bonds cut per cubic cell, split by the sublattice of the lower atom."""
    both = np.vstack((pairs, pairs[:, ::-1]))
    in_cell = np.all((sites >= 0) & (sites < 4), axis=1)
    both = both[in_cell[both[:, 0]]]
    level = sites @ np.array(normal)
    first, second = level[both[:, 0]], level[both[:, 1]]
    crossed = (np.floor((first - height) / 4)
               != np.floor((second - height) / 4))
    lower = np.where(first < second, both[:, 0], both[:, 1])
    return np.bincount(label[lower[crossed]], minlength=2) / 2


def easy_cut(normal):
    heights = np.arange(4) + 0.5
    totals = [cut_bonds(normal, h).sum() for h in heights]
    return heights[int(np.argmin(totals))]


def grow(solid, allowed=None):
    """Return like-atom bonds, seeded sublattices and Si-III bonds."""
    if allowed is None:
        allowed = np.ones(len(sites), dtype=bool)
    i, j = pairs.T
    interface = pairs[solid[i] != solid[j]]
    film_end = np.where(solid[interface[:, 0]],
                        interface[:, 1], interface[:, 0])
    seed = np.zeros(len(sites), dtype=bool)
    seed[film_end] = True
    seed &= allowed
    film_pairs = pairs[~solid[i] & ~solid[j]]
    p, q = film_pairs.T
    graph = csr_matrix((np.ones(2 * len(p)),
                        (np.r_[p, q], np.r_[q, p])),
                       shape=(len(sites), len(sites)))
    distance = np.full(len(sites), -1)
    front, level = seed.copy(), 0
    while front.any():
        distance[front] = level
        front = (graph @ front.astype(float) > 0) & (distance < 0)
        level += 1
    reached = (distance[p] >= 0) & (distance[q] >= 0)
    assert reached.mean() > 0.95
    like = reached & (distance[p] % 2 == distance[q] % 2)
    si_iii = (distance[film_end] >= 0) & (distance[film_end] % 2 == 1)
    seeded = "+".join("AB"[s] for s in np.unique(label[seed]))
    return int(like.sum()), seeded, int(si_iii.sum())


def away_from_edge(coordinate, norm):
    # Riser sites take their species from the film, not from a terrace.
    return abs(coordinate) / norm >= 2.5


def groove(normals, shift=0):
    """Film region between two favoured {111} walls."""
    region = np.ones(len(sites), dtype=bool)
    for normal in normals:
        offset = shift * normal[0]
        region &= sites @ np.array(normal) > easy_cut(normal) - 12 + offset
    return region


# Crystal symmetry, lattice translations and the two terminations.
for point, kind in zip(sites[inside], label[inside]):
    px, py, pz = point
    assert site_label[(1 - py, 1 + px, 1 + pz)] == 1 - kind
translations = [np.array(t) for t in itertools.product((-2, 0, 2), repeat=3)
                if np.count_nonzero(t) == 2]
assert len(translations) == 12
for shift in translations:
    for point, kind in zip(sites[inside], label[inside]):
        assert site_label[tuple((point + shift).tolist())] == kind

cut_001_a = cut_bonds((0, 0, 1), 0.5)
cut_001_b = cut_bonds((0, 0, 1), 1.5)
wide = cut_bonds((1, 1, 1), easy_cut((1, 1, 1)))
narrow = cut_bonds((1, 1, 1), 3.5)
cut_110 = cut_bonds((1, 1, 0), 1.0)
assert cut_001_a.sum() == cut_001_b.sum()
assert cut_001_a[1] == 0 and cut_001_b[0] == 0
assert wide[1] == 0 and narrow[0] == 0
assert narrow.sum() == 3 * wide.sum()
assert cut_110[0] == cut_110[1]

# Registry on stepped surfaces.
step_results = {}
for layers in range(1, 5):
    surface = z <= 0.5 + layers * (u > 0)
    result = grow(surface, away_from_edge(u, np.sqrt(2)))
    step_results[f"(001), {layers} layer(s)"] = result
    assert (result[0] > 0) == (layers % 2 == 1)
height_111 = x + y + z
for name, coordinate, norm in (("edge 1", v, np.sqrt(2)),
                               ("edge 2", x + y - 2 * z, np.sqrt(6))):
    for step, kind in ((4, "two-layer"), (3, "wrong cut")):
        surface = height_111 <= easy_cut((1, 1, 1)) + step * (coordinate > 0)
        result = grow(surface, away_from_edge(coordinate, norm))
        step_results[f"(111), {kind}, {name}"] = result
        assert (result[0] > 0) == (step == 3)

# Grooves, counterexamples and coalescence over a ridge.
main_walls = ((1, 1, 1), (-1, -1, 1))
cross_walls = ((1, -1, 1), (-1, 1, 1))
main, crossed = groove(main_walls), groove(cross_walls)
groove_results = {
    "straight V-groove": grow(~main),
    "perpendicular V-groove": grow(~crossed),
    "four-wall inverted pyramid": grow(~(main & crossed)),
    "flat bottom, A on top": grow(~main | (z <= -1.5)),
    "flat bottom, B on top": grow(~main | (z <= -0.5)),
}
raised_wall = height_111 <= easy_cut((1, 1, 1)) - 12 + 4 * (v > 0)
groove_results["V-groove, stepped wall, no seeds near step"] = grow(
    ~main | raised_wall, away_from_edge(v, np.sqrt(2)))
two_grooves = groove(main_walls, 16) | groove(main_walls, -16)
wafer = (z <= 0.5 + (u > 0)) & ~two_grooves
groove_results["two grooves, masked ridge"] = grow(wafer, two_grooves)
groove_results["two grooves, bare ridge"] = grow(wafer)
conflicting = {"four-wall inverted pyramid", "flat bottom, B on top",
               "two grooves, bare ridge"}
for name, result in groove_results.items():
    assert (result[0] > 0) == (name in conflicting), name
assert groove_results["straight V-groove"][1] == "B"
assert groove_results["perpendicular V-groove"][1] == "A"

# A half-turn twin keeps the first Si-V bonds but leaves the parent lattice.
for point in sites[inside & (height_111 == 3)]:
    turned = 2 * np.ones(3, dtype=int) - point
    below = tuple((turned - 1).tolist())
    if below in site_label:
        assert site_label[below] == 0
    else:
        assert np.any(np.abs(below[:2]) > 22) or not -14 <= below[2] <= 20
second_layer = sites[inside & (height_111 == 4)]
turned_second = 8 / 3 - second_layer
assert np.all(np.abs(turned_second - np.round(turned_second)) > 0.3)

# Dimensions from the explicit atomic planes.
a = constants.value("lattice parameter of silicon") * 1e9
single_step = np.diff(np.unique(z))[0] * a / 4
planes_111 = np.unique(height_111[inside]) * a / (4 * np.sqrt(3))
gaps_111 = np.diff(planes_111)
small_gap, large_gap = gaps_111.min(), gaps_111.max()
bilayer_step = small_gap + large_gap
assert np.isclose(single_step, a / 4)
assert np.isclose(bilayer_step, a / np.sqrt(3))
density_001 = cut_001_a.sum() / a**2
density_wide = wide.sum() / (np.sqrt(3) * a**2)
density_narrow = narrow.sum() / (np.sqrt(3) * a**2)
density_apb = cut_110.sum() / (np.sqrt(2) * a**2)

# Groove geometry: intersect the wall planes and compare with the angle.
opening, length, miscut = 100.0, 1000.0, 0.1
right_edge = np.array([1, 1, 0]) * opening / (2 * np.sqrt(2))
n1, n2 = np.array(main_walls)
tip = np.linalg.solve(np.array([n1, n2, [1, -1, 0]]),
                      [n1 @ -right_edge, n2 @ right_edge, 0])
depth = -tip[2]
wall_width = np.linalg.norm(right_edge - tip)
wall_angle = np.degrees(np.arccos(1 / np.sqrt(3)))
assert np.isclose(depth, opening / 2 * np.tan(np.radians(wall_angle)))
slope = np.tan(np.radians(miscut))
terrace = single_step / slope
starts = (np.arange(100000) + 0.5) * terrace / 100000
step_counts = (np.floor((starts + opening) / terrace)
               - np.floor(starts / terrace))
mean_steps = opening * slope / single_step
assert abs(step_counts.mean() - mean_steps) < 1e-4

# Sizes of neglected effects, using round model parameters.
temperature, bond_cost, patch_sites = 900.0, 0.5, 10
thermal_energy = constants.k * temperature / constants.e
wall_area = 2 * wall_width * length
wall_sites = wall_area * density_wide
extra_bonds = (narrow.sum() - wide.sum()) / wide.sum()
log_patches = (np.log(wall_sites) - patch_sites * extra_bonds
               * bond_cost / thermal_energy) / np.log(10)
critical_cost = (thermal_energy * np.log(wall_sites)
                 / (patch_sites * extra_bonds))
nucleus_density = 1e11 * 1e-14
wall_nuclei = wall_area * nucleus_density
error_limit = 1 / wall_nuclei
flat_width = 5.0
flat_wrong_nuclei = flat_width * length * nucleus_density / 2
mismatch = 0.04
burgers = np.linalg.norm(translations[0]) * a / 4
dislocation_spacing = burgers / mismatch
expansion, temperature_rise = 4e-6, 600.0
step_expansion = single_step * expansion * temperature_rise
assert log_patches < 0 and critical_cost < bond_cost

print(f"Si lattice parameter: {a:.4f} nm")
print(f"(001) single / double step: {single_step:.4f} / {2*single_step:.4f} nm")
print(f"(111) narrow / wide gap: {small_gap:.4f} / {large_gap:.4f} nm")
print(f"(111) two-layer step: {bilayer_step:.4f} nm")
print(f"Cut bonds, either (001) termination: {density_001:.2f} nm^-2")
print(f"Cut bonds, (111) wide gap: {density_wide:.2f} nm^-2")
print(f"Cut bonds, (111) narrow gap: {density_narrow:.2f} nm^-2")
print(f"Like-atom bonds on a {{110}} boundary: {density_apb:.2f} nm^-2")
print("Model crystal: V seed sublattice; like-atom bonds; Si-III bonds")
for name, (wrong, seeded, riser) in step_results.items():
    print(f"  {name}: {seeded}; {wrong}; {riser}")
print("Model grooves: V seed sublattice; like-atom bonds")
for name, (wrong, seeded, riser) in groove_results.items():
    print(f"  {name}: {seeded}; {wrong}")
print(f"Groove opening / length: {opening:.0f} / {length:.0f} nm")
print(f"Wall angle to (001): {wall_angle:.2f} degrees")
print(f"Groove depth / wall width: {depth:.1f} / {wall_width:.1f} nm")
print(f"Wafer miscut: {miscut:.1f} degrees")
print(f"Single-step terrace width: {terrace:.1f} nm")
print(f"Mean single steps across planar strip: {mean_steps:.2f}")
print(f"Range across strip: {step_counts.min():.0f} to {step_counts.max():.0f}")
print(f"Temperature: {temperature:.0f} K; kT: {thermal_energy:.4f} eV")
print(f"Assumed cost per extra cut bond: {bond_cost:.2f} eV")
print(f"Assumed patch: {patch_sites} sites; extra bonds/site: {extra_bonds:.0f}")
print(f"Surface sites on both walls: {wall_sites:.2e}")
print(f"log10 expected wrong-termination patches: {log_patches:.1f}")
print(f"Bond cost for one expected patch: {critical_cost:.3f} eV")
print(f"Assumed nucleus density: {nucleus_density:.4f} nm^-2")
print(f"Nuclei on both walls: {wall_nuclei:.0f}")
print(f"First-layer error for one wrong nucleus: {100*error_limit:.2f} %")
print(f"Flat-bottom width: {flat_width:.1f} nm")
print(f"Wrong nuclei if half the flat conflicts: {flat_wrong_nuclei:.1f}")
print(f"Assumed lattice mismatch: {100*mismatch:.1f} %")
print(f"Perfect Burgers vector length: {burgers:.4f} nm")
print(f"Edge misfit-dislocation spacing: {dislocation_spacing:.1f} nm")
print(f"Assumed expansion: {expansion:.1e} /K over {temperature_rise:.0f} K")
print(f"Thermal change of single-step height: {step_expansion:.5f} nm")
print("OK")
```

Running it gives:

```
Si lattice parameter: 0.5431 nm
(001) single / double step: 0.1358 / 0.2716 nm
(111) narrow / wide gap: 0.0784 / 0.2352 nm
(111) two-layer step: 0.3136 nm
Cut bonds, either (001) termination: 13.56 nm^-2
Cut bonds, (111) wide gap: 7.83 nm^-2
Cut bonds, (111) narrow gap: 23.49 nm^-2
Like-atom bonds on a {110} boundary: 9.59 nm^-2
Model crystal: V seed sublattice; like-atom bonds; Si-III bonds
  (001), 1 layer(s): A+B; 176; 0
  (001), 2 layer(s): B; 0; 0
  (001), 3 layer(s): A+B; 162; 22
  (001), 4 layer(s): B; 0; 0
  (111), two-layer, edge 1: B; 0; 9
  (111), wrong cut, edge 1: A+B; 200; 25
  (111), two-layer, edge 2: B; 0; 0
  (111), wrong cut, edge 2: A+B; 183; 2
Model grooves: V seed sublattice; like-atom bonds
  straight V-groove: B; 0
  perpendicular V-groove: A; 0
  four-wall inverted pyramid: A+B; 402
  flat bottom, A on top: B; 0
  flat bottom, B on top: A+B; 190
  V-groove, stepped wall, no seeds near step: B; 0
  two grooves, masked ridge: B; 0
  two grooves, bare ridge: A+B; 330
Groove opening / length: 100 / 1000 nm
Wall angle to (001): 54.74 degrees
Groove depth / wall width: 70.7 / 86.6 nm
Wafer miscut: 0.1 degrees
Single-step terrace width: 77.8 nm
Mean single steps across planar strip: 1.29
Range across strip: 1 to 2
Temperature: 900 K; kT: 0.0776 eV
Assumed cost per extra cut bond: 0.50 eV
Assumed patch: 10 sites; extra bonds/site: 2
Surface sites on both walls: 1.36e+06
log10 expected wrong-termination patches: -49.9
Bond cost for one expected patch: 0.055 eV
Assumed nucleus density: 0.0010 nm^-2
Nuclei on both walls: 173
First-layer error for one wrong nucleus: 0.58 %
Flat-bottom width: 5.0 nm
Wrong nuclei if half the flat conflicts: 2.5
Assumed lattice mismatch: 4.0 %
Perfect Burgers vector length: 0.3840 nm
Edge misfit-dislocation spacing: 9.6 nm
Assumed expansion: 4.0e-06 /K over 600 K
Thermal change of single-step height: 0.00033 nm
OK
```
